\section*{Question}

Atoms adsorbed on a model semiconductor surface pair rapidly and reversibly into dimers, while single adatoms are slowly removed at steps. With $x$ and $y$ the areal densities of adatoms and dimers,
\begin{equation}
\mathrm{A}+\mathrm{A}\rightleftharpoons \mathrm{A}_2,\qquad
R=Kx^2-y,\qquad \varepsilon=\frac{1}{k_{\mathrm d}},\qquad
\nu=\begin{pmatrix}-2\\1\end{pmatrix},\qquad
F=\begin{pmatrix}-sx\\0\end{pmatrix}.
\label{model}
\end{equation}
Here $K$ is the pairing constant, $k_{\mathrm d}$ the dissociation rate constant and $s$ the removal rate constant. Mass-action kinetics is a premise of the model.

(a) For any mechanism with one fast reaction,
\begin{equation}
\frac{dc}{dt}=\nu\,\frac{R(c)}{\varepsilon}+F(c),
\label{full}
\end{equation}
find the fast rate $r=\lim_{\varepsilon\to0}R/\varepsilon$ and the reduced equation by two methods. Relate the result to the steady-state approximation.
(b) Apply it to the surface.
(c) State what each method assumes.

\textbf{Conventions.} $c$, $\nu$ and $F$ are columns, and $\nabla R$ is the row with entries $R_j=\partial R/\partial c_j$. A positive $r$ means net forward reaction. The vector $\nu$ is constant, and $F$ and $R$ do not depend on $\varepsilon$. The steady-state approximation for species $m$ sets $dc_m/dt=0$ in its balance, so that its fast rate is $-F_m/\nu_m$, with $\nu_m\neq0$.

\section*{(a) Result to be shown}

\begin{equation}
r=-\frac{\nabla R\,F}{\nabla R\,\nu},\qquad
\frac{dc}{dt}=PF,\qquad
P=I-\frac{\nu\,\nabla R}{\nabla R\,\nu}.
\label{result}
\end{equation}

\subsection*{Method 1: relaxation of the fast rate}

Let the solutions stay, for $0\le t\le T$, in a closed, bounded, convex region where $R$ is twice and $F$ once continuously differentiable, and where $\lambda=-\nabla R\,\nu\ge\lambda_0>0$. Let the start satisfy $R=0$. Put $q=R/\varepsilon$ and $g=\nabla R\,F$. The chain rule and \eqref{full} give
\begin{equation}
\varepsilon\frac{dq}{dt}=-\lambda q+g,\qquad q(0)=0.
\label{relax}
\end{equation}
The integrating factor gives
\begin{equation}
q(t)=\frac1\varepsilon\int_0^t
\exp\!\left(-\frac1\varepsilon\int_u^t\lambda\,dt'\right)g(u)\,du .
\end{equation}
If $|g|\le G$ in the region, then $|q|\le G/\lambda_0$. Hence $|R|\le\varepsilon G/\lambda_0$, and by \eqref{full} the velocity $dc/dt$ is bounded independently of $\varepsilon$.

Now let $h=g/\lambda$. Since $h$ is a continuously differentiable function of $c$, and $c$ has bounded velocity, $|dh/dt|\le M$ with $M$ independent of $\varepsilon$. The difference $d=q-h$ obeys
\begin{equation}
\frac{dd}{dt}=-\frac{\lambda}{\varepsilon}\,d-\frac{dh}{dt},
\qquad
|d(t)|\le|h(0)|\,e^{-\lambda_0t/\varepsilon}+\frac{\varepsilon M}{\lambda_0}.
\end{equation}
For every fixed $t>0$ the bound vanishes as $\varepsilon\to0$, so $q-h\to0$. Substitution of $q=h+d$ in \eqref{full} gives
\begin{equation}
\frac{dc}{dt}=F+\nu h+\nu d=PF+\nu d .
\end{equation}
The integral of $|d|$ over $0\le t\le T$ is of order $\varepsilon$. By Gronwall's inequality $c$ therefore tends to the solution of $dc/dt=PF$ with the same start, and $q$ tends to $h$ evaluated on that solution. This is \eqref{result}.

\textbf{Steady state.} For a species $m$ with $R_m\nu_m\ne0$, define
\begin{equation}
a=\frac{\sum_{j\ne m}R_j\nu_j}{R_m\nu_m},\qquad
b=\frac{\sum_{j\ne m}R_jF_j}{R_m}.
\end{equation}
Then \eqref{result} becomes
\begin{equation}
r=-\frac{F_m+b}{\nu_m(1+a)},\qquad
\frac{dc_m}{dt}=\frac{aF_m-b}{1+a}.
\label{ab}
\end{equation}
With $F_m$ bounded, the steady-state approximation is recovered when $a\to0$ and $b\to0$. The first condition says that species $m$ dominates $\nabla R\,\nu$. The second is separate, because a species with $\nu_j=0$ can contribute to $b$ but not to $a$.

\subsection*{Method 2: elimination of the extent of reaction}

Split the composition into what the slow steps have supplied, $w$, and the extent $\xi$ of the fast reaction:
\begin{equation}
c=w+\nu\xi,\qquad \frac{dw}{dt}=F,\qquad \frac{d\xi}{dt}=\frac{R}{\varepsilon},
\qquad w(0)=c(0),\quad \xi(0)=0.
\end{equation}
Adding the two rates returns \eqref{full}. Partial equilibrium replaces the differential equation for $\xi$ by the condition
\begin{equation}
R(w+\nu\xi)=0 .
\label{constraint}
\end{equation}
The derivative of the left side with respect to $\xi$ is $\nabla R\,\nu$. Where it is nonzero, the implicit function theorem gives a local solution $\xi=\Xi(w)$ with
\begin{equation}
\frac{\partial\Xi}{\partial w_j}=-\frac{R_j}{\nabla R\,\nu}.
\label{slope}
\end{equation}
The fast rate is the rate at which this extent advances:
\begin{equation}
r=\frac{d\Xi}{dt}=\sum_j\frac{\partial\Xi}{\partial w_j}F_j
=-\frac{\nabla R\,F}{\nabla R\,\nu}.
\end{equation}
With $dc/dt=F+\nu r$ this is again \eqref{result}.

\textbf{Steady state.} Where $R_m\ne0$, the surface $R=0$ can be solved locally for $c_m$ as a function of the other densities. Its slopes are $-\sigma_j$ with $\sigma_j=R_j/R_m$, so
\begin{equation}
\frac{dc_m}{dt}=-\sum_{j\ne m}\sigma_j\frac{dc_j}{dt}.
\end{equation}
Let all $\sigma_j\to0$ with $F$ bounded. Then
\begin{equation}
r=-\frac{F_m+\sum_{j\neq m}\sigma_jF_j}{\nu_m+\sum_{j\neq m}\sigma_j\nu_j}
\end{equation}
stays bounded, and so do the rates $dc_j/dt$. Hence $dc_m/dt\to0$ and $r\to-F_m/\nu_m$. Geometrically, the equilibrium surface becomes a surface of constant $c_m$.

\section*{(b) Adatoms and dimers}

From \eqref{model}, $\nabla R=(2Kx,\,-1)$ and $\nabla R\,\nu=-(1+4Kx)$. Therefore
\begin{equation}
P=\frac{1}{1+4Kx}\begin{pmatrix}1&2\\2Kx&4Kx\end{pmatrix},
\qquad
r=-\frac{2Ksx^2}{1+4Kx},
\qquad
\frac{dx}{dt}=-\frac{sx}{1+4Kx}.
\label{surface}
\end{equation}
The negative $r$ means that dimers dissociate on balance and resupply adatoms.

\textbf{Check by direct elimination.} Pairing conserves $n=x+2y$, so $dn/dt=-sx$. With $y=Kx^2$, the positive root for $x$ is given by
\begin{equation}
4Kx=\sqrt{1+8Kn}-1,\qquad
\frac{dx}{dn}=\frac{1}{\sqrt{1+8Kn}}=\frac{1}{1+4Kx}.
\end{equation}
Multiplication by $dn/dt$ reproduces $dx/dt$ in \eqref{surface}.

\textbf{Two steady-state limits.} Relative to the removal rate $sx$,
\begin{equation}
\frac{|dy/dt|}{sx}=\frac{2Kx}{1+4Kx},\qquad
\frac{|dx/dt|}{sx}=\frac{1}{1+4Kx}.
\end{equation}
For $4Kx\to0$ the dimers are in the steady state and $r/(sx)\to0$. For $4Kx\to\infty$ the adatoms are in the steady state and $r/(sx)\to-1/2$. Since $4Kx=4y/x$, the ratio of dimers to adatoms decides between them.

\textbf{Numbers.} Take the assumed model values $x=0.1$ $\mathrm{nm^{-2}}$, $K=10$ $\mathrm{nm^2}$, $s=5$ $\mathrm{s^{-1}}$ and $k_{\mathrm d}=5000$ $\mathrm{s^{-1}}$. Then $4Kx=4.00$ and $y=0.100$ $\mathrm{nm^{-2}}$. In the limiting model:

\begin{itemize}
\item The net dissociation rate is $-r=0.200$ $\mathrm{nm^{-2}\,s^{-1}}$. The one-way dissociation rate $k_{\mathrm d}y$ is 500 in the same unit, so a small imbalance carries the finite net rate.
\item The adatom density falls at 0.100 $\mathrm{nm^{-2}\,s^{-1}}$.
\item The steady-state approximation for adatoms would give $-r=sx/2=0.250$ $\mathrm{nm^{-2}\,s^{-1}}$, and that for dimers would give $r=0$. The projected rate lies between them.
\end{itemize}

Separation of variables in \eqref{surface}, from $x_0$ at $t=0$, gives
\begin{equation}
\ln\frac{x_0}{x}+4Kx_0-4Kx=st,
\qquad
t_{1/2}=\frac{\ln2+2Kx_0}{s}.
\end{equation}
With $x_0$ equal to the density above, $t_{1/2}=0.539$ s. For $K=0$ it would be 0.139 s. The dimers act as a reservoir and delay the decay.

\section*{(c) What each method assumes}

\textbf{Method 1} assumes a start on $R=0$, the stated smoothness, solutions that remain in the bounded region, and $\nabla R\,\nu\le-\lambda_0<0$. The sign makes the fast reaction restore its own equilibrium. That $R$ stays of order $\varepsilon$ and that $R/\varepsilon$ has a finite limit are then derived.

\textbf{Method 2} assumes that the state stays on $R=0$, that $R$ is continuously differentiable, and that $\nabla R\,\nu\ne0$. It does not use the sign of $\nabla R\,\nu$, and so does not show that the full system approaches the surface. Its $r$ is the rate of the extent in the constrained model.

For the adatoms and dimers, $-\nabla R\,\nu=1+4Kx\ge1$ for all $x\ge0$, so the sign condition of Method 1 and the nonzero condition of Method 2 both hold.